# Brews' Correction of High-Frequency Capacitance Doping Profiles for Interface-State Stretch-Out

## The form of the answer

A high-frequency capacitance profile of an MOS capacitor obtains the doping from the slope of $C_{HF}^{-2}$ against gate voltage $V$. Suppose that interface states exchange charge during the slow sweep of $V$, but not during the fast ac cycle. At a given band bending $\psi$ in the silicon they leave $C_{HF}$ unchanged, and they alter the voltage increment $dV$ needed to change $\psi$ by $d\psi$. The apparent doping is proportional to $dV$, so the correction must be a ratio of two values of $d\psi/dV$, one with the states and one without.

Each value is dimensionless. For an oxide capacitance $C_{ox}$ in series with everything that responds at the silicon surface, it can depend only on the ratio of the total slow capacitance to $C_{ox}$: $d\psi/dV=f(C/C_{ox})$. With the states, the slow capacitance is the measured $C_{LF}$. Without them, and without minority charge, it equals $C_{HF}$. Hence

$$\frac{N}{N_{app}}=\frac{f(C_{LF}/C_{ox})}{f(C_{HF}/C_{ox})} .$$

The end points are $f(0)=1$, where the whole increment falls across the silicon, and $f(1)=0$, where it falls across the oxide. Charge balance will give $f(y)=1-y$.

## Setting and theorem

The substrate is p-type, $q>0$ is the elementary charge, and $\psi$ is positive in depletion. Capacitances and charges are per unit area. Practical units are used; in Gaussian units the permittivity $\epsilon_s$ of silicon becomes the dielectric constant divided by $4\pi$, and the correction factor is unchanged. From the high-frequency curve one forms

$$W=\epsilon_s\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right),\qquad
N_{app}=\frac{2}{q\epsilon_s}\left[\frac{d(C_{HF}^{-2})}{dV}\right]^{-1}. \tag{1}$$

The assumptions are these.

- **A1.** The capacitor is laterally uniform, $C_{ox}$ is constant, and no current passes through the oxide.
- **A2.** $C_{LF}=dQ_G/dV$, with $Q_G$ the gate charge, and $C_{HF}$ belong to the same slow sweep.
- **A3.** Interface states and minority carriers do not follow the ac signal; majority carriers do.
- **A4.** The surface is depleted: $\psi$ is several $kT/q$, and strong inversion has not been reached.
- **A5.** The doping varies slowly over a Debye length, in the sense made precise in Lemma 3.

**Theorem (Brews' correction).** Under A1–A5, to leading order in the depletion approximation, the doping at depth $W$ is

$$N(W)=N_{app}\,\frac{1-C_{LF}/C_{ox}}{1-C_{HF}/C_{ox}} . \tag{2}$$

## Three lemmas

**Lemma 1 (stretch of the voltage axis).** Under A1 and A2,

$$\frac{d\psi}{dV}=1-\frac{C_{LF}}{C_{ox}} .$$

*Proof.* The gate voltage is the sum of a constant $V_0$, the band bending and the oxide drop: $V=V_0+\psi+Q_G/C_{ox}$. Therefore $Q_G=C_{ox}(V-V_0-\psi)$. Differentiation along the sweep gives $C_{LF}=C_{ox}(1-d\psi/dV)$, which rearranges to the claim. ∎

The proof uses no model of the states and does not require them to be in equilibrium. If they lag behind the sweep, $C_{LF}$ contains the same lag, provided that both curves come from that sweep.

To see what $C_{LF}$ contains, let $Q_s$ and $Q_{it}$ be the charges in the silicon and in the states, with $C_s=-dQ_s/d\psi$ and $C_{it}=-dQ_{it}/d\psi$. Neutrality makes $Q_G=-(Q_s+Q_{it})$ up to a constant fixed charge, so

$$\frac{dV}{d\psi}=1+\frac{C_s+C_{it}}{C_{ox}} . \tag{3}$$

**Lemma 2 (the depth scale).** Let $C_D$ be the majority-carrier capacitance of the silicon. Under A1 and A3,

$$\frac1{C_{HF}}=\frac1{C_{ox}}+\frac1{C_D},\qquad 1-\frac{C_{HF}}{C_{ox}}=\frac{C_{HF}}{C_D}.$$

*Proof.* With the state charge frozen, the ac charge on the gate is balanced by majority carriers alone. The same ac charge crosses the oxide and the silicon, so the two voltage drops add and the capacitances are in series. Multiplying $1/C_{HF}-1/C_{ox}=1/C_D$ by $C_{HF}$ gives the second relation. ∎

By (1), $W=\epsilon_s/C_D$. Stretch-out therefore leaves the depth assigned to a given $\psi$ unchanged and falsifies the doping value.

**Lemma 3 (motion of the depletion edge).** Under A4 and A5,

$$d\psi=\frac{qN(W)\,W}{\epsilon_s}\,dW .$$

*Proof.* When the edge moves from $W$ to $W+dW$, holes of charge $q\,p(W)\,dW$ leave the layer there, where $p$ is the hole density of the undepleted silicon. By Gauss's law the field between surface and edge rises by $q\,p\,dW/\epsilon_s$. This uniform increase over the length $W$ raises $\psi$ by $q\,p\,W\,dW/\epsilon_s$. The capacitance is charge over voltage, $q\,p\,dW/d\psi=\epsilon_s/W$, in agreement with Lemma 2.

It remains to replace $p$ by $N$. In undepleted silicon the potential is $\phi=-(kT/q)\ln(p/n_i)$, with $n_i$ the intrinsic density, and Poisson's equation reads $\phi''=-q(p-N)/\epsilon_s$. Hence

$$p-N=\frac{\epsilon_s kT}{q^2}(\ln p)''\simeq N L_D^2(\ln N)'',\qquad L_D^2=\frac{\epsilon_s kT}{q^2N}.$$

A5 means $L_D^2|(\ln N)''|\ll1$, together with a small change of $N$ over one $L_D$, so that the edge is well defined. Then $p\simeq N$. ∎

## Proof of the theorem

By the chain rule, and because $C_{ox}$ is constant,

$$\frac{d(C_{HF}^{-2})}{dV}=\frac{2}{C_{HF}}\frac{d(C_{HF}^{-1})}{dV}=\frac{2}{C_{HF}\,\epsilon_s}\frac{dW}{dV}.$$

Insertion in (1) gives $N_{app}=C_{HF}/(q\,dW/dV)$. Lemma 3 with $C_D=\epsilon_s/W$ gives

$$\frac{dW}{dV}=\frac{dW}{d\psi}\frac{d\psi}{dV}=\frac{C_D}{qN}\frac{d\psi}{dV}.$$

Therefore

$$N_{app}=\frac{C_{HF}\,N}{C_D\,(d\psi/dV)},\qquad N=N_{app}\,\frac{C_D}{C_{HF}}\,\frac{d\psi}{dV}. \tag{4}$$

Lemma 2 turns $C_D/C_{HF}$ into $1/(1-C_{HF}/C_{ox})$, and Lemma 1 turns $d\psi/dV$ into $1-C_{LF}/C_{ox}$. This is (2). ∎

## Two corollaries

**Corollary 1 (size of the error).** If minority charge is negligible,

$$\frac{N_{app}}{N}=1+\frac{C_{it}}{C_{ox}+C_D}. \tag{5}$$

*Proof.* Now $C_s=C_D$, so (3) gives $d\psi/dV=C_{ox}/(C_{ox}+C_D+C_{it})$. Lemma 2 gives $C_D/C_{HF}=(C_{ox}+C_D)/C_{ox}$. The product is $N/N_{app}=(C_{ox}+C_D)/(C_{ox}+C_D+C_{it})$, whose inverse is (5). ∎

For $C_{it}>0$ the uncorrected doping is too high. At fixed $C_{it}$ and $C_D$ the error vanishes for a very thin oxide, $C_{ox}\to\infty$, and tends to its largest value $C_{it}/C_D$ for a very thick one.

**Corollary 2 (what is restored).** If minority charge is negligible, the right side of (2) equals the apparent profile of the same capacitor without interface states, even where the depletion approximation fails.

*Proof.* At equal $\psi$ both capacitors have the same $C_{HF}$ and the same $d(C_{HF}^{-2})/d\psi$. Their apparent dopings are thus in the inverse ratio of their $d\psi/dV$. With the states this derivative is $1-C_{LF}/C_{ox}$. Without them the slow and fast capacitances coincide, and it is $1-C_{HF}/C_{ox}$. ∎

The correction removes the stretch and leaves any other fault of the high-frequency profile in place.

## The limit near flat band

Corollary 2 allows the remaining error to be found for uniform doping. Write $N_B$ for the right side of (2) and $u=q\psi/kT$. Since $d(C_{HF}^{-1})=d(C_D^{-1})$, the steps that led to (4) give, without the depletion approximation,

$$N_B=\frac{C_D}{q\epsilon_s}\left[\frac{d(C_D^{-1})}{d\psi}\right]^{-1}=\frac{2}{q\epsilon_s}\left[\frac{d(C_D^{-2})}{d\psi}\right]^{-1}.$$

With holes following Boltzmann statistics, the potential measured from the bulk obeys $\phi''=(qN/\epsilon_s)(1-e^{-q\phi/kT})$. Multiply by $\phi'$ and integrate from the bulk, where $\phi=\phi'=0$, to the surface. The magnitude $Q=\epsilon_s|\phi'|$ of the silicon charge then satisfies

$$Q^2=2\epsilon_s N kT\,g(u),\qquad g(u)=u-1+e^{-u}.$$

Differentiation with respect to $\psi$, using $g'=1-e^{-u}$, gives $C_D=dQ/d\psi=q\epsilon_sN(1-e^{-u})/Q$. Hence

$$\frac1{C_D^2}=\frac{2kT}{q^2\epsilon_sN}\,\frac{g(u)}{(1-e^{-u})^2},$$

$$\frac{N}{N_B}=\frac{d}{du}\frac{g}{(1-e^{-u})^2}=\frac1{1-e^{-u}}-\frac{2e^{-u}g(u)}{(1-e^{-u})^3}. \tag{6}$$

For large $u$, to first order in $e^{-u}$, this is $1-(2u-3)e^{-u}$: the error dies out exponentially in depletion. For small $u$, $g=u^2/2-u^3/6+\dots$ and $(1-e^{-u})^2=u^2(1-u+\dots)$. Their ratio is $\tfrac12+u/3+\dots$, so $N/N_B\to1/3$. At flat band the corrected profile reads three times the true doping. A numerical solution of Poisson's equation for uniform doping of $3\times10^{16}$ cm$^{-3}$, with interface states present, gives 3.000.

## Worked example

The model capacitor has 20 nm of SiO$_2$ on silicon at 300 K, with $C_{ox}=172.66$ nF/cm$^2$. The doping is $4\times10^{16}$ cm$^{-3}$ at the surface and falls exponentially with a decay length of 300 nm. The density of interface states is U-shaped, $D_{it}=D_{mid}[1+(E/E_0)^2]$, with $E$ measured from midgap, $D_{mid}=3\times10^{11}$ cm$^{-2}$eV$^{-1}$ and $E_0=0.30$ eV.

Poisson's equation was solved numerically with holes and electrons. $C_{LF}$ is the slope of the static gate charge, and $C_{HF}$ is the linear response with electrons and state charge frozen. Equation (2) was then applied to these two curves.

At $W=120$ nm the curves give $C_{HF}=57.55$ and $C_{LF}=76.04$ nF/cm$^2$, so

$$\frac{1-76.04/172.66}{1-57.55/172.66}=\frac{0.5596}{0.6667}=0.839 .$$

The apparent doping $3.194\times10^{16}$ cm$^{-3}$ becomes $2.68\times10^{16}$ cm$^{-3}$ ($2.68\times10^{22}$ m$^{-3}$), which agrees with the doping put in. Equation (5) gives the same excess from the circuit elements: $1+49.54/(172.66+86.33)=1.191=1/0.839$.

| $W$ (nm) | $N_{app}$ | factor | corrected | true |
|---|---|---|---|---|
| 100 | 3.456 | 0.830 | 2.867 | 2.866 |
| 120 | 3.194 | 0.839 | 2.681 | 2.681 |
| 140 | 3.044 | 0.824 | 2.508 | 2.508 |

Dopings are in $10^{16}$ cm$^{-3}$. The factor is not monotonic in depth. By (5) it follows $C_{it}/(C_{ox}+C_D)$, and $C_{it}$ is 56.7, 49.5 and 52.7 nF/cm$^2$ at the three depths: near 120 nm the Fermi level at the surface passes the minimum of $D_{it}$ at midgap.

For $\psi$ between 0.2 and 0.6 V the corrected profile differs from the true doping by at most 0.57 %, while the uncorrected one is at least 19 % too high. At the lower end, $u=7.7$ and the tail term $(2u-3)e^{-u}$ is already 0.5 %. The exponential profile is a favourable case for Lemma 3, because $(\ln N)''=0$. A profile with curvature in $\ln N$ has the additional relative error $L_D^2(\ln N)''$ derived there, to leading order in $L_D$.

Corollary 2 was tested on the same capacitor without states: for $\psi$ from 0.1 to 0.6 V the two profiles agree within $3\times10^{-4}$, relative. Further values are in the numerical output.

## Where the result fails

**States that follow the ac signal.** Let states exchange holes with the valence band, with capture time $\tau=1/(\sigma v p_s)$, where $\sigma$ is the cross-section, $v$ the thermal speed and $p_s$ the hole density at the surface. A state with electron occupation $f$ relaxes at the rate $1/[\tau(1-f)]$, the sum of hole capture and the emission that balances it. It contributes to the capacitance in proportion to $f(1-f)\,dE/kT=-df$. If $D_{it}$ is constant over a few $kT$, the ac capacitance of the states is

$$C_{it}\int_0^1\frac{df}{1+i\omega\tau(1-f)}=C_{it}\,\frac{\ln(1+i\omega\tau)}{i\omega\tau}.$$

For the rough values $\sigma=10^{-16}$ cm$^2$ and $v=10^7$ cm/s, $\tau$ is 1.0 ms at the gate voltage that belongs to $W=100$ nm. At 1 MHz, $\omega\tau\approx6500$, and this formula puts the error of the corrected value at −0.2 % relative to the doping at the inferred depth. The states that still respond lie about $kT\ln(\omega\tau)\approx0.23$ eV below the Fermi level at the surface, where the U-shaped $D_{it}$ is about twice as large; with the actual distribution the error is about −0.3 %. The error depends on $\sigma/\omega$, and $\sigma$ is only roughly known: for $\sigma=10^{-15}$ cm$^2$ at 1 MHz, or $\sigma=10^{-16}$ cm$^2$ at 100 kHz, it is about −3 %. At 1 kHz, with $\sigma=10^{-16}$ cm$^2$, $\omega\tau\approx6.5$: the inferred depth is about 88 nm and the error is about −55 %. As $V$ rises, $\tau$ grows and the response of the states dies away. This steepens $C_{HF}^{-2}$ and lowers $N_{app}$, and (2) cannot repair it.

**Strong inversion.** Electrons added at the surface take up band bending within their own layer without moving the depletion edge. The total $d\psi$ then exceeds the value in Lemma 3, and $N_B\propto d\psi/dW$ is too high. At $\psi=0.88$ V, where the surface electron density is 38 times the surface doping, the classical model with the electron density frozen point by point during the ac cycle gives an error of +58 %. In a real high-frequency measurement only the total electron charge is fixed. The electrons redistribute within their layer, which raises $C_D$ slightly and slows the growth of the inferred $W$, and the error becomes about +140 %.

**Curves from different sweeps.** If the high-frequency curve is swept so fast that the states stay frozen, $N_{app}$ is already the doping. Multiplying it by the factor found at 120 nm would make it 16 % too low.

**Errors in the inputs.** $N_{app}$ does not contain $C_{ox}$. At fixed $V$, differentiating the logarithm of (2) gives

$$\frac{\delta N}{N}=\left[\frac{C_{LF}}{C_{ox}-C_{LF}}-\frac{C_{HF}}{C_{ox}-C_{HF}}\right]\frac{\delta C_{ox}}{C_{ox}}=\frac{C_{it}}{C_{ox}}\frac{\delta C_{ox}}{C_{ox}} .$$

The last step uses the fact that $C_{ox}$ in series with $X$ has $C/(C_{ox}-C)=X/C_{ox}$, with $X=C_D+C_{it}$ and $X=C_D$ in turn. At the gate voltage that belongs to 120 nm, an error of +1 % in $C_{ox}$ raises $N$ by 0.29 %. It also raises the inferred depth by 0.6 nm, so in this falling profile the doping read at a depth of 120 nm rises by about 0.5 %. A leakage current $J$ at ramp rate $r$ adds $J/r$ to $C_{LF}$ and changes $N$ by the fraction $-J/[r(C_{ox}-C_{LF})]$. At 50 mV/s, 48 pA/cm$^2$ lowers $N$ by 1 %.

## The model beside real capacitors

The chosen $D_{mid}$ suits a poorly annealed or damaged Si–SiO$_2$ interface. A well-annealed one has roughly $10^{10}$ cm$^{-2}$eV$^{-1}$, for which (5), with the other parameters held fixed, gives an excess of about 0.6 % instead of 19 %. The 20 nm oxide is far thicker than the gate oxide of modern logic. Here the oxide field at 120 nm, counted from zero band bending, is 0.27 MV/cm, against a rough breakdown field of 10 MV/cm, and direct tunnelling is negligible. In oxides of a few nanometres tunnelling can break A1, and the leakage estimate above then decides whether $C_{LF}$ is usable. Real capacitors are also not laterally uniform. For a Gaussian spread of 30 mV in flat-band voltage, averaging both curves over the patches leaves an error of only −0.03 % near 100 nm. Part of this smallness is cancellation against the Debye tail of +0.04 % at that depth. The spread alone shifts the result by about −0.07 %, and the shift grows roughly as the square of the spread: between 120 and 160 nm the error is about −0.3 % for 60 mV and −0.8 % for 100 mV. These figures treat the patches as independent capacitors, that is, as large compared with $W$. In this example, then, the main practical demands are a sufficiently high ac frequency, a quasi-static current free of leakage, and two curves that belong to the same sweep.

## Numbers as computed

```
temperature 300 K, kT/q 25.85 mV, n_i 1.0e+10 cm^-3
oxide 20 nm, C_ox 172.66 nF/cm2
relative permittivity: Si 11.7, SiO2 3.9
surface doping 4.00e+16 cm^-3, decay length 300 nm
D_it = D_mid(1+(E/E0)^2): D_mid 3.0e+11 /cm2/eV, E0 0.30 eV
--- depth W = 100 nm
psi 0.2750 V, V from psi=0 0.7298 V
C_HF 64.746, C_LF 83.117 nF/cm2
C_D 103.594, C_it 56.679 nF/cm2
1-C_LF/C_ox 0.5186, 1-C_HF/C_ox 0.6250
N_app 3.4556e+16 cm^-3, factor 0.8298
corrected 2.8673e+16, true 2.8661e+16 cm^-3
--- depth W = 120 nm
psi 0.3692 V, V from psi=0 0.9041 V
C_HF 57.552, C_LF 76.035 nF/cm2
C_D 86.328, C_it 49.541 nF/cm2
1-C_LF/C_ox 0.5596, 1-C_HF/C_ox 0.6667
N_app 3.1941e+16 cm^-3, factor 0.8394
corrected 2.6812e+16, true 2.6813e+16 cm^-3
--- depth W = 140 nm
psi 0.4734 V, V from psi=0 1.0867 V
C_HF 51.797, C_LF 73.072 nF/cm2
C_D 73.996, C_it 52.695 nF/cm2
1-C_LF/C_ox 0.5768, 1-C_HF/C_ox 0.7000
N_app 3.0441e+16 cm^-3, factor 0.8240
corrected 2.5082e+16, true 2.5084e+16 cm^-3
--- tests, largest relative differences
C_LF circuit vs charge slope, psi 0.1-0.6 V: 6.3e-09
charge uncovered to W vs silicon charge, 0.2-0.6 V: 7.3e-04
corrected vs true doping, psi 0.2-0.6 V: 0.57 %
smallest uncorrected excess, same range: 19.1 %
corrected vs state-free capacitor, 0.1-0.6 V: 2.6e-04
Debye-tail formula vs Poisson solution: 2.6e-05
corrected/true at flat band, uniform doping: 3.000
--- limits and neglected effects
capture: sigma 1e-16 cm2, thermal speed 1e+07 cm/s
state response time at 100 nm: 1.041 ms
1 MHz at V of 100 nm: depth 99.99 nm, error -0.16 %
1 kHz at V of 100 nm: depth 88.67 nm, error -55.4 %
Debye tail at 100 nm psi, 300 K: 0.044 %
Debye tail, same psi, 400 K: 0.45 %
flat-band spread 30 mV, error near 100 nm: -0.03 %
inversion psi 0.88 V: n_s/N 38.0, error 58 %
N shift for +1 % C_ox at 120 nm: 0.287 %
ramp 50 mV/s, displacement current 3.80 nA/cm2
leakage that shifts N by 1 % at 120 nm: 48.3 pA/cm2
slow capture time 34.4 ms, sweep time per kT/q 0.92 s
fields at 120 nm: oxide 0.267, silicon 0.0603 MV/cm
oxide barrier 3.1 eV, mass 0.42 m_e: log10(T) -97
degeneracy correction N/(2 sqrt2 N_v), N_v 3e+19 cm^-3: 4.7e-04
```
